\section*{Solving Schrödinger–Poisson Equations to Separate Oxide Thickness from Semiconductor Capacitance}

\section{A capacitance measures a sum of lengths}

A permittivity divided by a capacitance per area is a length. An oxide free of charge contributes one such length, its thickness $t$, because Gauss's law makes its field uniform: a sheet charge $\sigma$ drops the voltage $\sigma t/\epsilon_{ox}$ across it. The semiconductor in series adds its own voltage. Differentiating the total voltage with respect to charge gives
\begin{equation}
\frac{\epsilon_{ox}}{C}=t+\frac{\epsilon_{ox}}{\epsilon_s}\,\ell,\qquad \ell=\frac{\epsilon_s}{C_s}.
\label{lengths}
\end{equation}
The length $\ell$ is built from semiconductor quantities: mass, permittivity, temperature, width and charge. Mass and permittivity alone form the Bohr length $a=4\pi\epsilon_s\hbar^2/(me^2)$, which sets the scale of the quantum part of $\ell$ when the electrons are degenerate.

Two limits on the task follow. A capacitance yields $t/\epsilon_{ox}$, so $\epsilon_{ox}$ must be known. One value of $C$ cannot divide the sum; $\ell$ must be calculated at the charge actually present. This calls for a Schrödinger--Poisson solution, and its most direct iteration fails once the film's charge responds strongly enough to the potential.

\section{The film and its equations}

Consider an undoped film, $0<z<d$, with hard walls, one isotropic parabolic band and no field at its back. Contacts hold the Fermi level at zero. The gate is ideal, traps are absent, the response is quasi-static, and electrons interact through the Hartree potential. Charge is counted in units of $e$, so potentials in volts and energies in electronvolts have equal numbers. The band edge is $-\phi(z)$:
\begin{equation}
-\frac{\hbar^2}{2m}\psi_i''-\phi\psi_i=E_i\psi_i,\qquad \epsilon_s\phi''=n=\sum_iF(E_i)\psi_i^2 .
\end{equation}
With spin, each subband has the density of states $D_0=m/(\pi\hbar^2)$. Integrating the Fermi function upward from its edge gives
\begin{equation}
F(E)=\int_E^\infty\frac{D_0\,d\varepsilon}{1+e^{\varepsilon/kT}}=D_0kT\ln(1+e^{-E/kT}).
\end{equation}

Put nodes $k=0,\dots,N$ at spacing $h$. Let $q_k$ be the electron number per area at node $k$, and $c=\epsilon_{ox}/t$. Flux balance around each node reads
\begin{align}
c(\phi_0-V)+\tfrac{\epsilon_s}{h}(\phi_0-\phi_1)&=0,\\
\tfrac{\epsilon_s}{h}(2\phi_k-\phi_{k-1}-\phi_{k+1})+q_k&=0,\\
\tfrac{\epsilon_s}{h}(\phi_N-\phi_{N-1})&=0.
\end{align}
Adding all rows gives $c(V-\phi_0)=\sum_kq_k=\sigma$, the charge on the gate. Here $V$ is measured from an unknown constant set by the gate work function. In matrix form,
\begin{equation}
R(\phi)=K\phi+q(\phi)-b=0,\qquad b=cV\mathbf e_0 .
\end{equation}
The matrix $K$ is positive definite, since $\phi^TK\phi=c\phi_0^2+(\epsilon_s/h)\sum_k(\phi_{k+1}-\phi_k)^2$. A constant vector leaves only the oxide term: $K\mathbf 1=c\,\mathbf e_0$.

\section{Why plain alternation diverges}

The naive scheme computes $q$ from the old potential, solves Poisson's equation, and repeats. Its fate depends on the response $X=\partial q/\partial\phi$. Let $A_{ki}$ be the real eigenvectors on the grid, with $\sum_kA_{ki}^2=1$, and let $V_{ij}=\sum_kA_{ki}A_{kj}\delta\phi_k$. The perturbation of the Hamiltonian is $-\delta\phi$, so to first order
\begin{equation}
\delta E_i=-V_{ii},\qquad \delta A_{ki}=-\sum_{j\ne i}\frac{V_{ij}}{E_i-E_j}A_{kj}.
\end{equation}
Insert these into $q_k=\sum_iF(E_i)A_{ki}^2$:
\begin{equation}
\delta q_k=-\sum_iF'(E_i)V_{ii}A_{ki}^2-2\sum_{i\ne j}\frac{F(E_i)}{E_i-E_j}V_{ij}A_{ki}A_{kj}.
\end{equation}
Exchanging the names $i,j$ in the double sum and averaging the two forms replaces $2F(E_i)$ by $F(E_i)-F(E_j)$. Hence
\begin{equation}
X_{kl}=\sum_{ij}L_{ij}A_{ki}A_{kj}A_{li}A_{lj},\quad
L_{ij}=-\frac{F(E_i)-F(E_j)}{E_i-E_j},\quad L_{ii}=-F'(E_i)\equiv D_i .
\label{response}
\end{equation}
Since $F$ decreases, every $L_{ij}$ is positive and $X$ is positive semidefinite.

One alternation solves $K\phi^{new}=b-q(\phi^{old})$, so a small error obeys
\begin{equation}
\delta\phi^{new}=-K^{-1}X\,\delta\phi^{old}.
\end{equation}
The eigenvalues $\lambda$ of $K^{-1}X$ satisfy $Xv=\lambda Kv$, and the largest is the maximum of $v^TXv/v^TKv$. The trial vector $\mathbf 1$ gives a lower bound. A uniform potential shift lowers every level equally and leaves the states unchanged, so
\begin{equation}
\lambda_{max}\ge\frac{\mathbf 1^TX\mathbf 1}{\mathbf 1^TK\mathbf 1}=\frac{C_q}{c},\qquad C_q=\sum_iD_i .
\label{bound}
\end{equation}
Here $C_q$ is the quantum capacitance, the thermodynamic density of states. Whenever it exceeds the oxide capacitance, alternation is unstable: the error changes sign and grows. In the example below, at 2.6 V, $C_q/c=25.39/0.8633=29.4$, and diagonalization gives $\lambda_{max}=34.4$.

\section{A predictor that knows the dangerous shift}

The bound shows what is missing. While Poisson's equation is being solved, the charge must respond to a potential shift. A cheap response keeps the old states and shifts their levels locally:
\begin{equation}
\hat q_k(\phi)=\sum_iA_{ki}^2F(E_i-\phi_k+\phi_k^{old}).
\end{equation}
For a uniform shift this is the exact charge. Its slope at the old potential is a diagonal matrix $\hat X$ with entries $\sum_iD_iA_{ki}^2$. These are the row sums of $X$, because orthogonality removes the terms $i\ne j$ from $X\mathbf 1$.

The predictor equation $\hat R(\phi)=K\phi+\hat q(\phi)-b=0$ is nonlinear, but Newton's method solves it without damping. It is the gradient of a strictly convex function that grows without limit in every direction, so it has one root $\phi^*$. Its Jacobian $J$ is positive definite with nonpositive off-diagonal entries, so $J^{-1}$ has no negative entry. Each component of $\hat R$ is convex. For a step from $\phi$ to $\phi^+=\phi-J^{-1}\hat R(\phi)$, convexity gives
\begin{align}
\hat R(\phi^+)&\ge\hat R(\phi)+J(\phi^+-\phi)=0,\\
0=\hat R(\phi^*)&\ge\hat R(\phi)+J(\phi^*-\phi).
\end{align}
Multiplying the second line by $J^{-1}$ gives $\phi^*\le\phi^+$. By the first line the residual is nonnegative after one step, so each later step lowers the potential or leaves it unchanged. The iterates fall monotonically, bounded below by $\phi^*$, and therefore converge. Their steps then tend to zero, and so does the residual $\hat R(\phi)=J(\phi-\phi^+)$, because $J$ stays bounded. The limit is thus the root $\phi^*$.

The states are then recomputed, which completes one outer cycle. Near self-consistency its errors satisfy
\begin{equation}
K\delta^{new}+X\delta^{old}+\hat X(\delta^{new}-\delta^{old})=0,
\end{equation}
and hence
\begin{equation}
\delta^{new}=G\delta^{old},\qquad G=(K+\hat X)^{-1}(\hat X-X).
\end{equation}
The uniform shift that made alternation unstable is annihilated, since $(\hat X-X)\mathbf 1=0$. Writing $G=1-(K+\hat X)^{-1}(K+X)$ shows that its eigenvalues are real and below one, because both matrices in brackets are positive definite. Local convergence also needs them above $-1$, and this always holds. For a vector $v$ put $V_{ij}=\sum_kA_{ki}A_{kj}v_k$. Then $v^TXv=\sum_{ij}L_{ij}V_{ij}^2$, and completeness of the states gives $v^T\hat Xv=\sum_{ij}D_iV_{ij}^2$. Each $L_{ij}$ is the mean of the monotone function $-F'$ between $E_i$ and $E_j$, so $L_{ij}\le D_i+D_j$ and $v^TXv\le2v^T\hat Xv$. An eigenvalue of $G$ is a ratio $v^T(\hat X-X)v/v^T(K+\hat X)v$, which is at least $-v^T\hat Xv/(v^TKv+v^T\hat Xv)>-1$. The cycle therefore converges near self-consistency, at a rate that depends on the case. In the example the spectral radius is 0.103 at 2.6 V. This is a local statement; it does not guarantee convergence from every start.

\section{The Newton correction}

The predictor gains a fixed factor per cycle because its response is local. Once it is close, use the full response:
\begin{equation}
\phi\leftarrow\phi-(K+X)^{-1}R(\phi).
\end{equation}
Here $R$ contains the charge of freshly computed states. The linear error cancels, leaving a quadratic one. The division of labour is practical: the predictor needs a tridiagonal solve per inner step, while the correction needs a dense matrix but few steps. A switch when the predictor changes $\phi$ by less than 2 mV, well below $kT=25.85$ meV, served here.

The matrix $K+X$ also settles uniqueness. It is positive definite at every potential, so $R$ is the gradient of a strictly convex function and has at most one root. This is a property of the Hartree model with a fixed Fermi level; attractive exchange could spoil it.

The same matrix supplies the capacitance. Differentiating $R=0$ with respect to $V$ gives
\begin{equation}
(K+X)\frac{d\phi}{dV}=c\,\mathbf e_0,\qquad C=\frac{d\sigma}{dV}=\mathbf 1^TX\frac{d\phi}{dV}.
\end{equation}

\section{Quantum capacitance is one part of the correction}

It is tempting to subtract $1/C_q$ from $1/C$ and call the rest oxide. To see what this omits, sum the charge response over $z$. Orthogonality again removes the terms $i\ne j$:
\begin{equation}
d\sigma=\sum_iD_i\int\psi_i^2\,d\phi\,dz=C_q\int w\,d\phi\,dz,\qquad w=\frac{\sum_iD_i\psi_i^2}{C_q}.
\label{levels}
\end{equation}
Thus $C_q$ relates charge to the mean potential felt by the levels, not to the surface potential $\phi_s=\phi(0)$. With no field at the back, one integration of Poisson's equation gives $-\epsilon_s\phi'(z)=\int_z^dn\,dz'$. A second gives
\begin{equation}
\phi_s-\phi(z)=\frac1{\epsilon_s}\int_0^d\min(z,z')\,n(z')\,dz',
\end{equation}
because a charge at $z'$ contributes to the field up to $z'$. Let $u=dn/d\sigma$ be the added charge profile, whose integral is one. Vary this equation and insert $d\phi$ into (\ref{levels}):
\begin{equation}
\frac{d\sigma}{C_q}=d\phi_s-\frac{z_{\rm eff}}{\epsilon_s}d\sigma,\qquad
z_{\rm eff}=\iint w(z)\min(z,z')u(z')\,dz\,dz'.
\end{equation}
Dividing by $d\sigma$ and using $C_s=d\sigma/d\phi_s$,
\begin{equation}
\frac1C=\frac{t}{\epsilon_{ox}}+\frac1{C_q}+\frac{z_{\rm eff}}{\epsilon_s}.
\label{series}
\end{equation}
The last term is electrostatic: the charge sits at a depth. That depth is not the charge centroid, because the levels themselves sample the potential inside the film.

Two limits help to read (\ref{series}). At low density $F\simeq D_0kT\,e^{-E/kT}$, so $D_i=F(E_i)/kT$ and $C_q=\sigma/kT$. The quantum term then diverges as $\sigma\to0$, and the oxide becomes a small part of a large sum. With one degenerate subband, $C_q=D_0$ and $\epsilon_s/C_q=a/4$, the length anticipated at the start.

The classical accumulation layer is a different limit. With $n\propto e^{\phi/kT}$, multiply $\epsilon_s\phi''=n$ by $\phi'$. The right side is $n\phi'=kT\,n'$, so $\epsilon_s\phi'^2/2-kTn$ is constant. If the density at the back is negligible, $\sigma^2=2\epsilon_skTn(0)$. Hence $\sigma\propto e^{\phi_s/2kT}$ and $C_s=\sigma/(2kT)$. Since $C_q=\sigma/kT$, the two semiconductor terms are equal in this limit.

\section{Extraction at known charge}

Start the gate sweep where the film is empty. Then
\begin{equation}
\sigma(V)=\int_{\rm empty}^{V}C\,dV',\qquad
t=\epsilon_{ox}\left[\frac1C-\frac1{C_s(\sigma)}\right].
\label{extract}
\end{equation}
The unknown work function drops out, since it shifts both limits of the integral. The curve $C_s(\sigma)$ may be calculated under any oxide. If $\phi$ solves the film equations with charge $\sigma$ under thickness $t$, the same $\phi$ solves them under $t'$ at gate voltage $\phi_s+\sigma t'/\epsilon_{ox}$. By uniqueness it is the solution there.

\section{A gallium oxide film}

Take a 10 nm Ga$_2$O$_3$ film under 4.0 nm SiO$_2$ at 300 K, with $m=0.28\,m_0$ and relative permittivities 10.0 and 3.9. The oxide capacitance is 0.8633 $\mu$F/cm$^2$, so $\epsilon_{ox}=3.453$ $\mu$F\,nm/cm$^2$.

From a flat potential at 2.6 V, the first inner problem took seven Newton steps. The largest potential error after successive outer cycles was $9.5\times10^{-3}$, $8.9\times10^{-4}$ and $9.1\times10^{-5}$ V, falling about tenfold per cycle as $G$ requires. One Newton correction then left $7\times10^{-9}$ V, and the next reached rounding error. These errors are relative to the converged solution on the same 0.125 nm grid.

At 2.6 V the film holds $1.157\times10^{13}$ cm$^{-2}$. Its semiconductor capacitance is $C_s=5.535$ $\mu$F/cm$^2$, far below $C_q=25.39$ $\mu$F/cm$^2$. The depth $z_{\rm eff}$ is 1.251 nm, while the centroid of all charge lies at 2.219 nm and that of the added charge at 1.564 nm. In oxide-equivalent length,
\begin{equation}
\frac{3.453}{25.39}=0.136\ {\rm nm},\qquad \frac{3.9}{10.0}\times1.251=0.488\ {\rm nm}.
\end{equation}
The depth term is more than three times the quantum term. The classical formula would give $C_s=35.9$ $\mu$F/cm$^2$ and a total correction of only 0.10 nm, so it is no substitute here.

For the extraction, synthetic capacitances were made on a 0.100 nm grid from charge differences over 4 mV. The curve $C_s(\sigma)$ came from the 0.125 nm grid under a 2.0 nm oxide. Thicknesses in nm are:

\begin{center}
\begin{tabular}{cccc}
$V$ (V) & $\epsilon_{ox}/C$ & minus $C_q$ part & full \\
0.6 & 5.081 & 4.790 & 4.000\\
1.0 & 4.870 & 4.664 & 4.000\\
1.8 & 4.701 & 4.546 & 4.000\\
2.6 & 4.624 & 4.488 & 4.000
\end{tabular}
\end{center}

At 2.6 V the full result is $3.453/0.7468-3.453/5.535=4.624-0.624=4.000$ nm. Ignoring the semiconductor overstates the oxide by 16\%; subtracting only $C_q$ still overstates it by 12\%. Both wrong results drift with bias. A flat result supports the model but does not prove it, since a constant error in $1/C_s$ passes unseen into $t$. The recovery of 4.000 nm shows that the method is consistent within its model, not that a device could be measured so finely.

\section{What a real device changes}

The material parameters are rough values, and the film was taken as undoped. The assumption that costs most among those sized here is the hard wall. For a barrier $B$, continuity of $\psi'/m$ makes the wave function extrapolate to zero a distance $m_{ox}/(m\kappa)$ inside the oxide, with $\kappa=\sqrt{2m_{ox}B}/\hbar$. Rough values $B=3$ eV and $m_{ox}=0.5\,m_0$ give 0.285 nm. Data computed with this displaced wall, neglecting charge within the oxide, yield a thickness about 0.1 nm too small at 2.6 V when read with the hard-wall curve.

Other changes at 2.6 V are smaller. A 10\% excess in the assumed film mass or permittivity raises $t$ by about 0.03 nm. The permittivity of $\beta$-Ga$_2$O$_3$ depends on direction, from roughly 10 to above 12; a film with 12.4 read with the curve for 10.0 gives $-0.06$ nm. Unscreened local exchange, with the density allowed to relax, gives about $-0.04$ nm. Residual donors of $10^{17}$ cm$^{-3}$ change it by 0.001 nm. Traps of $10^{12}$ eV$^{-1}$cm$^{-2}$, all responding, give $-0.005$ nm if the sweep starts at $-0.4$ V. This small value hides a cancellation: traps add to the capacitance, which lowers $t$, but also to the integrated charge, which selects a larger $C_s$ and raises $t$. The second effect grows with the length of the sweep, and a start at $-1.0$ V already makes the net change positive. A capacitance read 1\% too high costs $-0.05$ nm directly. The gate electrode's own screening length, not modelled here, would be counted as oxide.

The oxide field at 2.6 V is 5.4 MV/cm, below the rough 10 MV/cm breakdown scale of good SiO$_2$. Leakage may be the tighter limit. A semiclassical estimate multiplies the sheet charge by an attempt rate, the lowest level's height above the surface band edge divided by Planck's constant, and by the barrier transmission. It gives $7\times10^{-8}$ A/cm$^2$. A 0.1 V/s ramp produces a charging current of $0.7468\times10^{-6}\times0.1=7.5\times10^{-8}$ A/cm$^2$, no larger within the accuracy of the estimate. With these barrier values a slow-ramp measurement would be unreliable at this bias. The estimate is exponentially sensitive to them, however: $B=3.6$ eV lowers it to about $10^{-10}$ A/cm$^2$, while $m_{ox}=0.42\,m_0$ at $B=3$ eV raises it to about $10^{-6}$ A/cm$^2$, so the leakage of a real device must be measured. For $B=3$ eV and $m_{ox}=0.5\,m_0$, a hundredfold faster ramp would reduce the estimated leakage to about 1\% of the charging current, provided the contacts can still supply the film quasi-statically. Lower bias also reduces the tunnelling, but then the semiconductor correction is larger and must be calculated with more care.
